# Quasiparticle Correction to a p-Type Schottky Barrier at Fixed Interface Density: a program that tests the result

```python
"""
Result under test: quasiparticle (QP) correction of a p-type Schottky barrier,
    Phi_p(QP) = Phi_p(KS) + delta_F - delta_v ,   Phi_p = E_F - E_v ,
at fixed interface density and fixed electrostatic lineup.
delta_F : QP minus Kohn-Sham (KS) Fermi level of the bulk metal
delta_v : QP minus KS valence edge of the bulk semiconductor
Both are measured from the average electrostatic energy of their own bulk.
X = Sigma - V_xc is the nonlocal operator that turns KS levels into QP levels.
Direct side: diagonalisation of a whole metal-semiconductor chain.
Formula side: separate periodic bulk calculations. Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

temperature = 300.0
kT = const.k * temperature / const.e

# ---------------- model parameters (round values) ----------------
metal_site, metal_hop, filling = 5.0, 1.5, 1.0 / 3.0
metal_x_site, metal_x_hop = -0.10, 0.10
semi_mid, semi_half_gap, semi_hop = 4.25, 0.25, 0.5
shift_valence, shift_conduction, stretch = -0.45, 0.20, 0.05
lineup = -0.70            # V_s - V_m
contact_hop = 0.3
spacing, contact_area = 0.15, 0.13


def bulk_fermi(site, hop):
    """Fermi level of the periodic metal from its electron count."""
    k = 2 * np.pi * np.arange(4000) / 4000
    band = site - 2 * hop * np.cos(k)
    return brentq(lambda mu: expit((mu - band) / kT).mean() - filling,
                  band.min() - 1, band.max() + 1, xtol=1e-12)


fermi_ks = bulk_fermi(metal_site, metal_hop)
fermi_qp = bulk_fermi(metal_site + metal_x_site, metal_hop + metal_x_hop)
delta_F = fermi_qp - fermi_ks

# Periodic semiconductor: two sites per cell, KS bands and operator X
ring_sites = 800
ring = np.diag(semi_mid + semi_half_gap * np.where(np.arange(ring_sites) % 2, 1., -1.))
for i in range(ring_sites):
    j = (i + 1) % ring_sites
    ring[i, j] = ring[j, i] = semi_hop
ring_e, ring_v = eigh(ring)
half = ring_sites // 2
valence_ks, conduction_ks = ring_e[half - 1], ring_e[half]
level_shift = np.where(np.arange(ring_sites) < half,
                       shift_valence + stretch * (ring_e - valence_ks),
                       shift_conduction + stretch * (ring_e - conduction_ks))
x_ring = (ring_v * level_shift) @ ring_v.T
ring_qp = eigh(ring + x_ring, eigvals_only=True)
valence_qp, conduction_qp = ring_qp[half - 1], ring_qp[half]
delta_v = valence_qp - valence_ks
delta_c = conduction_qp - conduction_ks


def junction(n_metal, n_semi, with_x, step=0.0):
    """Chain Hamiltonian; 'step' raises all semiconductor levels rigidly."""
    n = n_metal + n_semi
    h = np.zeros((n, n))
    m = np.arange(n_metal)
    s = np.arange(n_semi)
    h[m, m] = metal_site + with_x * metal_x_site
    hop = metal_hop + with_x * metal_x_hop
    h[m[:-1], m[1:]] = h[m[1:], m[:-1]] = -hop
    h[n_metal:, n_metal:] = ring[:n_semi, :n_semi] + with_x * x_ring[:n_semi, :n_semi]
    h[n_metal - 1, n_metal] = h[n_metal, n_metal - 1] = contact_hop
    position = np.arange(n) - (n_metal - 0.5)
    h[np.arange(n), np.arange(n)] += lineup * 0.5 * (1 + np.tanh(position / 2.0))
    h[n_metal + s, n_metal + s] += step
    return h


def read_barriers(h, n_metal, n_semi):
    """Barriers read from deep-metal occupation and deep-semiconductor states."""
    e, v = eigh(h)
    centre = slice(n_metal // 2 - 51, n_metal // 2 + 51)
    metal_weight = (v[centre] ** 2).mean(axis=0)
    mu = brentq(lambda x: metal_weight @ expit((x - e) / kT) - filling,
                e[0] - 1, e[-1] + 1, xtol=1e-12)
    deep = slice(n_metal + n_semi // 3, n_metal + 2 * n_semi // 3)
    levels = e[(v[deep] ** 2).sum(axis=0) > 0.05]
    g = np.argmax(np.diff(levels))
    return mu - levels[g], levels[g + 1] - mu


NM, NS = 400, 400
finite_size = 1e-3        # confinement energy of the finite chain is below this
p_ks, n_ks = read_barriers(junction(NM, NS, 0), NM, NS)
h_qp = junction(NM, NS, 1)
p_qp, n_qp = read_barriers(h_qp, NM, NS)
p_ks_bulk = fermi_ks - valence_ks - lineup
n_ks_bulk = conduction_ks + lineup - fermi_ks
p_formula = p_ks_bulk + delta_F - delta_v
n_formula = n_ks_bulk + delta_c - delta_F
assert abs(p_ks - p_ks_bulk) < finite_size
assert abs(n_ks - n_ks_bulk) < finite_size
assert abs(p_qp - p_formula) < finite_size
assert abs(n_qp - n_formula) < finite_size
valence_only = p_ks_bulk - delta_v
assert abs(valence_only - p_qp) > 0.1

# A self-energy change confined to the interface must not move the barrier
rng = np.random.default_rng(4)
noise = rng.uniform(-0.3, 0.3, (10, 10))
h_noise = h_qp.copy()
h_noise[NM - 5:NM + 5, NM - 5:NM + 5] += (noise + noise.T) / 2
p_noise, _ = read_barriers(h_noise, NM, NS)
assert abs(p_noise - p_qp) < finite_size

# A changed lineup must move the barrier one for one
test_step = 0.10
p_step, _ = read_barriers(junction(NM, NS, 1, test_step), NM, NS)
assert abs(p_step - (p_qp - test_step)) < finite_size

# Fermi-level shift of an anisotropic metal: count versus Fermi-surface average
k = 2 * np.pi * (np.arange(400) + 0.5) / 400
kx, ky = np.meshgrid(k, k)
band2 = -np.cos(kx) - 0.6 * np.cos(ky)
shift2 = 0.01 * (0.5 + np.cos(kx))
smear = 0.02


def count_fermi(levels):
    return brentq(lambda mu: expit((mu - levels) / smear).mean() - 0.3, -3, 3, xtol=1e-13)


mu2 = count_fermi(band2)
shift_count = count_fermi(band2 + shift2) - mu2
occ = expit((mu2 - band2) / smear)
shift_surface = (occ * (1 - occ) * shift2).sum() / (occ * (1 - occ)).sum()
shift_occupied = (occ * shift2).sum() / occ.sum()
assert abs(shift_count - shift_surface) < 0.02 * abs(shift_count)
assert abs(shift_count - shift_occupied) > 0.1 * abs(shift_count)

# Linearised QP shift versus exact pole: Sigma(w) = g^2/(w - pole), KS level at 0
g_pole, pole, v_xc = 7.5, -15.0, 3.2
exact_shift = eigh([[-v_xc, g_pole], [g_pole, pole]], eigvals_only=True)[1]
z_factor = 1 / (1 + g_pole**2 / pole**2)
linear_shift = z_factor * (g_pole**2 / (0 - pole) - v_xc)
assert abs(exact_shift - linear_shift) < 0.01

# Potential step of a charge double layer: integrated Poisson equation
coulomb = const.e / const.epsilon_0 * 1e9      # e^2/eps0 in eV nm
z = np.linspace(-1, 2, 6001)


def sheet(z0):
    return np.exp(-((z - z0) / 0.08) ** 2 / 2) / (0.08 * np.sqrt(2 * np.pi))


electrons = 0.1 * (sheet(0.3) - sheet(0.0))
field = cumulative_trapezoid(electrons, z, initial=0)
step_poisson = -coulomb * cumulative_trapezoid(field, z, initial=0)[-1]
assert abs(step_poisson - coulomb * 0.1 * 0.3) < 1e-4

# ---------------- charge relaxation for this particular model contact ----------------
# The step u is not a general estimate: even its sign depends on the contact.
# Here the lineup is smoothed and the lower-energy site touches the metal.
# With an abrupt lineup, or with the other site at the metal, u is negative
# and relaxation raises the p barrier instead of lowering it.
nm_small, ns_small, window = 300, 80, 24
distance = spacing * (np.arange(window) + 1)


def interface_density(with_x, mu, step=0.0):
    e, v = eigh(junction(nm_small, ns_small, with_x, step))
    return 2 * (v[nm_small:nm_small + window] ** 2) @ expit((mu - e) / kT)


density_ks = interface_density(0, fermi_ks)
density_change = interface_density(1, fermi_qp) - density_ks
moved_charge = density_change.sum()


def relaxed_step(eps_short):
    def mismatch(u):
        change = interface_density(1, fermi_qp, u) - density_ks
        return u - coulomb / (eps_short * contact_area) * (distance @ change)
    return brentq(mismatch, -3, 3, xtol=1e-6)


step_weak, step_strong = relaxed_step(4.0), relaxed_step(12.0)

# ---------------- device-scale effects at the example's numbers ----------------
doping_cm3, eps_r, mass_dos, mass_tunnel, spin_orbit = 1e17, 12.0, 0.8, 0.3, 0.045
doping = doping_cm3 * 1e6
eps = eps_r * const.epsilon_0
n_valence = 2 * (2 * np.pi * mass_dos * const.m_e * const.k * temperature / const.h**2) ** 1.5
bending = p_formula - kT * np.log(n_valence / doping)
width = np.sqrt(2 * eps * bending / (const.e * doping))
field_max = 2 * bending / width
image_lowering = np.sqrt(const.e * field_max / (4 * np.pi * eps))


def lowered(x_nm):
    x = x_nm * 1e-9
    return field_max * (x - x**2 / (2 * width)) + const.e / (16 * np.pi * eps * x)


direct_lowering = minimize_scalar(lowered, bounds=(0.2, 20), method="bounded").fun
assert abs(direct_lowering / image_lowering - 1) < 0.03   # field is not quite uniform

mass = mass_tunnel * const.m_e
e00 = const.hbar / 2 * np.sqrt(doping / (mass * eps))     # eV
wkb = quad(lambda s: 2 * width / const.hbar
           * np.sqrt(2 * mass * const.e * bending * (1 - s) ** 2), 0, 1)[0]
assert abs(wkb / (bending / e00) - 1) < 1e-6

raising = np.diag([np.sqrt(2), np.sqrt(2)], 1)
spin_up = np.array([[0., 1.], [0., 0.]])
l_dot_s = (np.kron(np.diag([1., 0., -1.]), np.diag([0.5, -0.5]))
           + 0.5 * (np.kron(raising, spin_up.T) + np.kron(raising.T, spin_up)))
so_edge = eigh(2 * spin_orbit / 3 * l_dot_s, eigvals_only=True)[-1]
assert abs(so_edge - spin_orbit / 3) < 1e-12


def thermionic(barrier):
    return quad(lambda x: np.log1p(np.exp(-(barrier + x) / kT)), 0, 1,
                epsabs=0, epsrel=1e-9, limit=200)[0]


current_ratio = np.exp(-(p_formula - p_ks_bulk) / kT)
assert abs(thermionic(p_formula) / thermionic(p_ks_bulk) / current_ratio - 1) < 1e-3


def show(label, value, unit="eV", form=".3f"):
    print(f"{label}: {value:{form}} {unit}")


show("metal site energy", metal_site)
show("metal hopping, KS", metal_hop)
show("metal filling per spin", filling, "")
show("X in metal, site part", metal_x_site)
show("X in metal, added hopping", metal_x_hop)
show("semiconductor mid-gap site energy", semi_mid)
show("semiconductor hopping", semi_hop)
show("contact hopping", contact_hop)
show("lineup V_s - V_m", lineup)
show("bulk metal Fermi level, KS", fermi_ks)
show("bulk metal Fermi level, QP", fermi_qp)
show("delta_F", delta_F)
show("bulk valence edge, KS", valence_ks)
show("bulk valence edge, QP", valence_qp)
show("delta_v", delta_v)
show("delta_c", delta_c)
show("gap, KS", conduction_ks - valence_ks)
show("gap, QP", conduction_qp - valence_qp)
show("p barrier, KS, bulk + lineup", p_ks_bulk, form=".4f")
show("p barrier, KS, direct junction", p_ks, form=".4f")
show("p barrier, QP, formula", p_formula, form=".4f")
show("p barrier, QP, direct junction", p_qp, form=".4f")
show("p barrier, QP, with random interface X", p_noise, form=".4f")
show("p barrier, valence edge corrected only", valence_only)
show("n barrier, KS, bulk + lineup", n_ks_bulk, form=".4f")
show("n barrier, QP, formula", n_formula, form=".4f")
show("n barrier, QP, direct junction", n_qp, form=".4f")
show("imposed dipole step", test_step)
show("p barrier, QP, with dipole step", p_step, form=".4f")
show("2D metal: Fermi shift by counting", 1e3 * shift_count, "meV")
show("2D metal: Fermi-surface average", 1e3 * shift_surface, "meV")
show("2D metal: occupied-state average", 1e3 * shift_occupied, "meV")
show("pole model: Z", z_factor, "")
show("pole model: exact shift", exact_shift, form=".4f")
show("pole model: linearised shift", linear_shift, form=".4f")
show("site spacing", spacing, "nm")
show("contact area per chain", contact_area, "nm^2")
show("electrons gained by semiconductor window at fixed lineup and Fermi level", moved_charge, "per chain", ".4f")
show("relaxation step u, short-range eps 4", step_weak)
show("relaxation step u, short-range eps 12", step_strong)
show("p barrier after relaxation, eps 4", p_formula - step_weak)
show("p barrier after relaxation, eps 12", p_formula - step_strong)
show("temperature", temperature, "K", ".0f")
show("kT", kT, form=".5f")
show("thermionic current ratio QP/KS", current_ratio, "", ".3e")
show("acceptor doping", doping_cm3, "cm^-3", ".1e")
show("relative permittivity", eps_r, "", ".1f")
show("hole density-of-states mass", mass_dos, "m_e", ".2f")
show("hole tunnelling mass", mass_tunnel, "m_e", ".2f")
show("band bending", bending)
show("depletion width", width * 1e9, "nm", ".1f")
show("maximum field", field_max * 1e-8, "MV/cm", ".4f")
show("image-force lowering", image_lowering, form=".4f")
show("tunnelling energy E00", e00, form=".5f")
show("spin-orbit splitting (rough)", spin_orbit)
show("spin-orbit rise of valence edge", so_edge, form=".4f")
print("verified")
```

Printed output:

```
metal site energy: 5.000 eV
metal hopping, KS: 1.500 eV
metal filling per spin: 0.333 
X in metal, site part: -0.100 eV
X in metal, added hopping: 0.100 eV
semiconductor mid-gap site energy: 4.250 eV
semiconductor hopping: 0.500 eV
contact hopping: 0.300 eV
lineup V_s - V_m: -0.700 eV
bulk metal Fermi level, KS: 3.500 eV
bulk metal Fermi level, QP: 3.300 eV
delta_F: -0.200 eV
bulk valence edge, KS: 4.000 eV
bulk valence edge, QP: 3.550 eV
delta_v: -0.450 eV
delta_c: 0.200 eV
gap, KS: 0.500 eV
gap, QP: 1.150 eV
p barrier, KS, bulk + lineup: 0.2002 eV
p barrier, KS, direct junction: 0.2004 eV
p barrier, QP, formula: 0.4502 eV
p barrier, QP, direct junction: 0.4504 eV
p barrier, QP, with random interface X: 0.4504 eV
p barrier, valence edge corrected only: 0.650 eV
n barrier, KS, bulk + lineup: 0.2998 eV
n barrier, QP, formula: 0.6998 eV
n barrier, QP, direct junction: 0.6999 eV
imposed dipole step: 0.100 eV
p barrier, QP, with dipole step: 0.3504 eV
2D metal: Fermi shift by counting: 10.605 meV
2D metal: Fermi-surface average: 10.638 meV
2D metal: occupied-state average: 12.200 meV
pole model: Z: 0.800 
pole model: exact shift: 0.4425 eV
pole model: linearised shift: 0.4400 eV
site spacing: 0.150 nm
contact area per chain: 0.130 nm^2
electrons gained by semiconductor window at fixed lineup and Fermi level: 0.1357 per chain
relaxation step u, short-range eps 4: 0.076 eV
relaxation step u, short-range eps 12: 0.058 eV
p barrier after relaxation, eps 4: 0.375 eV
p barrier after relaxation, eps 12: 0.392 eV
temperature: 300 K
kT: 0.02585 eV
thermionic current ratio QP/KS: 6.316e-05 
acceptor doping: 1.0e+17 cm^-3
relative permittivity: 12.0 
hole density-of-states mass: 0.80 m_e
hole tunnelling mass: 0.30 m_e
band bending: 0.316 eV
depletion width: 64.7 nm
maximum field: 0.0976 MV/cm
image-force lowering: 0.0342 eV
tunnelling energy E00: 0.00309 eV
spin-orbit splitting (rough): 0.045 eV
spin-orbit rise of valence edge: 0.0150 eV
verified
```
